# Legendre Relaxation Rates for Elastic Scattering by Screened Coulomb Impurities: a numerical check

```python
"""
Result under test: for elastic scattering with a rate w(x) per unit solid angle,
x = cos(scattering angle), Legendre polynomials P_l are eigenfunctions of the
collision operator with decay rates
    gamma_l = 2 pi * integral_{-1}^{1} w(x) [1 - P_l(x)] dx.
For impurities of density n with potential energy +-Z exp(-kappa r)/r, in the
first Born approximation, w(x) = C/(a-x)^2, C = n Z^2/k^3,
a = 1 + kappa^2/(2 k^2), and gamma_l = 2 pi C I_l with closed forms for I_l.
Hartree atomic units, mass 1, k = wave number; beta = 4 k^2/kappa^2.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.special import eval_legendre, spherical_jn, spherical_yn

k, kappa, Z, density = 1.0, 0.5, 0.1, 1.0e-4
a = 1 + kappa**2 / (2 * k**2)
beta = 4 * k**2 / kappa**2
C = density * Z**2 / k**3
time_unit = physical_constants["atomic unit of time"][0]


def closed_integral(l, a):
    L = np.log((a + 1) / (a - 1))
    if l == 1:
        return L - 2 / (a + 1)
    if l == 2:
        return 3 * a * L - 6
    return (15 * a**2 - 3) * L / 2 - 15 * a - 2 / (a + 1)


def numerical_integral(l, a):
    """Integral of (1-P_l(x))/(a-x)^2, using s = ln(a-x) as variable."""
    def integrand(s):
        u = np.exp(s)
        return (1 - eval_legendre(l, a - u)) / u
    return quad(integrand, np.log(a - 1), np.log(a + 1),
                epsabs=1e-12, epsrel=1e-10, limit=200)[0]


def w_born(x):
    return C / (a - x)**2


gamma = {l: 2 * np.pi * C * closed_integral(l, a) for l in (1, 2, 3)}
total_rate = 4 * np.pi * C / (a**2 - 1)

# Closed forms against quadrature of the definition
for a_test in (1.01, a, 2.0, 4.0):
    for l in (1, 2, 3):
        exact = numerical_integral(l, a_test)
        assert abs(closed_integral(l, a_test) / exact - 1) < 1e-8
total_quad = 2 * np.pi * quad(w_born, -1, 1)[0]
assert abs(total_quad / total_rate - 1) < 1e-9

# Fourier transform of the screened Coulomb potential energy
for q in (0.3, 1.0, 2.0):
    transform = quad(lambda r: 4 * np.pi * Z * np.exp(-kappa * r)
                     * np.sin(q * r) / q, 0, 80, limit=300)[0]
    assert abs(transform * (q**2 + kappa**2) / (4 * np.pi * Z) - 1) < 1e-8

# Collision operator on a grid of directions, symmetrized by quadrature weights
n_polar, n_azimuth = 24, 48
mu, mu_weight = np.polynomial.legendre.leggauss(n_polar)
phi = 2 * np.pi * np.arange(n_azimuth) / n_azimuth
mu_grid, phi_grid = [g.ravel() for g in np.meshgrid(mu, phi, indexing="ij")]
weights = np.repeat(mu_weight, n_azimuth) * 2 * np.pi / n_azimuth
sine = np.sqrt(1 - mu_grid**2)
directions = np.column_stack(
    (sine * np.cos(phi_grid), sine * np.sin(phi_grid), mu_grid))
kernel = w_born(directions @ directions.T)
loss = kernel @ weights
root = np.sqrt(weights)
operator = root[:, None] * kernel * root[None, :] - np.diag(loss)
eigenvalues, eigenvectors = np.linalg.eigh(operator)
grid_rates = -eigenvalues[::-1]
assert abs(grid_rates[0]) < 1e-6 * gamma[1]
for l in (1, 2, 3):
    multiplet = grid_rates[l**2:(l + 1)**2]
    assert np.max(np.abs(multiplet / gamma[l] - 1)) < 1e-6
assert grid_rates[16] > 1.05 * gamma[3]

# A Legendre polynomial about a tilted axis is an eigenfunction
axis = np.array([0.48, 0.60, 0.64])
axis = axis / np.linalg.norm(axis)
for l in (1, 2, 3):
    shape = eval_legendre(l, directions @ axis)
    change = kernel @ (weights * shape) - loss * shape
    assert np.max(np.abs(change + gamma[l] * shape)) < 1e-6 * gamma[l]

# Decay of the Legendre components of an arbitrary initial distribution
elapsed = 1 / gamma[1]
initial = np.exp(1.5 * directions @ axis)
coefficients = eigenvectors.T @ (root * initial)
final = eigenvectors @ (np.exp(eigenvalues * elapsed) * coefficients) / root
remaining = {}
for l in (0, 1, 2, 3):
    projector = weights * eval_legendre(l, directions @ axis)
    remaining[l] = (projector @ final) / (projector @ initial)
    expected = 1.0 if l == 0 else np.exp(-gamma[l] * elapsed)
    assert abs(remaining[l] - expected) < 1e-6

# Rates need not increase with l: a backward-peaked law, w ~ (1-x)^4
backward_total = quad(lambda x: (1 - x)**4, -1, 1)[0]
backward = {l: quad(lambda x: (1 - x)**4 * (1 - eval_legendre(l, x)),
                    -1, 1)[0] / backward_total for l in (1, 2)}
assert backward[1] > 1 > backward[2]

# Limits of strong and weak screening
for l in (1, 2, 3):
    a_strong = 1 + 2 / 0.01
    ratio = numerical_integral(l, a_strong) * (a_strong**2 - 1) / 2
    assert abs(ratio - 1) < 0.01
    offset = {1: 1.0, 2: 2.0, 3: 8 / 3}[l]
    limit = l * (l + 1) / 2 * (np.log(1e6) - offset)
    assert abs(numerical_integral(l, 1 + 2 / 1e6) - limit) < 1e-3


def phase_shift(l, strength):
    """Potential energy strength*exp(-kappa r)/r; radial equation to r = 40."""
    start, end = 1e-4 + 0.01 * l, 40.0

    def radial(r, y):
        factor = (l * (l + 1) / r**2 - k**2
                  + 2 * strength * np.exp(-kappa * r) / r)
        return [y[1], factor * y[0]]
    solution = solve_ivp(radial, (start, end), [1.0, (l + 1) / start],
                         method="DOP853", rtol=1e-10, atol=1e-10)
    u, du = solution.y[:, -1]
    z = k * end
    j, y = spherical_jn(l, z), spherical_yn(l, z)
    dj = k * (j + z * spherical_jn(l, z, derivative=True))
    dy = k * (y + z * spherical_yn(l, z, derivative=True))
    return np.arctan((du * z * j - u * dj) / (du * z * y - u * dy))


nodes, node_weights = np.polynomial.legendre.leggauss(120)


def partial_wave_rates(strength):
    amplitude = np.zeros(nodes.size, dtype=complex)
    for l in range(31):
        delta = phase_shift(l, strength)
        amplitude += ((2 * l + 1) * np.exp(1j * delta) * np.sin(delta)
                      * eval_legendre(l, nodes) / k)
    w_exact = density * k * np.abs(amplitude)**2
    return np.array([2 * np.pi * np.sum(
        node_weights * w_exact * (1 - eval_legendre(l, nodes)))
        for l in (1, 2, 3)])


born = np.array([gamma[l] for l in (1, 2, 3)])
# At weak coupling the mean over both signs removes the leading Born error
weak = 0.01
weak_mean = (partial_wave_rates(weak) + partial_wave_rates(-weak)) / 2
weak_error = weak_mean / (born * (weak / Z)**2) - 1
assert np.max(np.abs(weak_error)) < 2e-3
repulsive = partial_wave_rates(Z) / born
attractive = partial_wave_rates(-Z) / born
assert np.all(attractive > repulsive)
assert np.max(np.abs(np.concatenate((attractive, repulsive)) - 1)) < 0.15

print(f"wave number k = {k:.3f} a0^-1")
print(f"energy k^2/2 = {k**2 / 2:.3f} hartree")
print(f"screening constant kappa = {kappa:.3f} a0^-1")
print(f"potential strength Z = {Z:.3f} (dimensionless)")
print(f"impurity density n = {density:.3e} a0^-3")
print(f"a = {a:.6f}, beta = {beta:.4f} (dimensionless)")
print(f"L = ln((a+1)/(a-1)) = {np.log((a + 1) / (a - 1)):.6f}")
print(f"C = {C:.4e} atomic units of rate")
for angle in (0, 30, 90, 180):
    value = w_born(np.cos(np.radians(angle)))
    print(f"w at {angle} degrees = {value:.5e} a.u. of rate per sr")
print(f"total rate Gamma = {total_rate:.5e} a.u. of rate")
print(f"total rate Gamma = {total_rate / time_unit:.4e} s^-1")
for l in (1, 2, 3):
    print(f"l={l}: I_l = {closed_integral(l, a):.6f} (dimensionless)")
    print(f"l={l}: gamma_l = {gamma[l]:.5e} a.u. of rate")
    print(f"l={l}: gamma_l = {gamma[l] / time_unit:.4e} s^-1")
    print(f"l={l}: 1/gamma_l = {1 / gamma[l]:.5e} a.u. of time")
    print(f"l={l}: gamma_l/Gamma = {gamma[l] / total_rate:.5f}, "
          f"gamma_l/gamma_1 = {gamma[l] / gamma[1]:.5f}")
    print(f"l={l}: fraction left after 1/gamma_1 = {remaining[l]:.5f}")
    print(f"l={l}: phase-shift rate/Born rate: attractive "
          f"{attractive[l - 1]:.4f}, repulsive {repulsive[l - 1]:.4f}")
print(f"Z={weak}: largest Born error of sign-averaged rates = "
      f"{np.max(np.abs(weak_error)):.1e} (relative)")
print(f"grid of directions: {len(weights)} points")
print("backward-peaked w ~ (1-x)^4: gamma_1/Gamma = "
      f"{backward[1]:.4f}, gamma_2/Gamma = {backward[2]:.4f}")
for b in (0.01, 1.0, 16.0, 1e2, 1e4, 1e6):
    a_b = 1 + 2 / b
    values = [numerical_integral(l, a_b) for l in (1, 2, 3)]
    print(f"beta={b:g}: gamma_1/Gamma = {values[0] * (a_b**2 - 1) / 2:.3e}, "
          f"gamma_2/gamma_1 = {values[1] / values[0]:.4f}, "
          f"gamma_3/gamma_1 = {values[2] / values[0]:.4f}")
print("OK")
```

Printed output:

```
wave number k = 1.000 a0^-1
energy k^2/2 = 0.500 hartree
screening constant kappa = 0.500 a0^-1
potential strength Z = 0.100 (dimensionless)
impurity density n = 1.000e-04 a0^-3
a = 1.125000, beta = 16.0000 (dimensionless)
L = ln((a+1)/(a-1)) = 2.833213
C = 1.0000e-06 atomic units of rate
w at 0 degrees = 6.40000e-05 a.u. of rate per sr
w at 30 degrees = 1.49103e-05 a.u. of rate per sr
w at 90 degrees = 7.90123e-07 a.u. of rate per sr
w at 180 degrees = 2.21453e-07 a.u. of rate per sr
total rate Gamma = 4.73087e-05 a.u. of rate
total rate Gamma = 1.9558e+12 s^-1
l=1: I_l = 1.892037 (dimensionless)
l=1: gamma_l = 1.18880e-05 a.u. of rate
l=1: gamma_l = 4.9147e+11 s^-1
l=1: 1/gamma_l = 8.41183e+04 a.u. of time
l=1: gamma_l/Gamma = 0.25129, gamma_l/gamma_1 = 1.00000
l=1: fraction left after 1/gamma_1 = 0.36788
l=1: phase-shift rate/Born rate: attractive 1.0589, repulsive 0.9377
l=2: I_l = 3.562095 (dimensionless)
l=2: gamma_l = 2.23813e-05 a.u. of rate
l=2: gamma_l = 9.2527e+11 s^-1
l=2: 1/gamma_l = 4.46802e+04 a.u. of time
l=2: gamma_l/Gamma = 0.47309, gamma_l/gamma_1 = 1.88268
l=2: fraction left after 1/gamma_1 = 0.15218
l=2: phase-shift rate/Born rate: attractive 1.0513, repulsive 0.9428
l=3: I_l = 4.827396 (dimensionless)
l=3: gamma_l = 3.03314e-05 a.u. of rate
l=3: gamma_l = 1.2539e+12 s^-1
l=3: 1/gamma_l = 3.29691e+04 a.u. of time
l=3: gamma_l/Gamma = 0.64114, gamma_l/gamma_1 = 2.55143
l=3: fraction left after 1/gamma_1 = 0.07797
l=3: phase-shift rate/Born rate: attractive 1.0465, repulsive 0.9466
Z=0.01: largest Born error of sign-averaged rates = 3.4e-05 (relative)
grid of directions: 1152 points
backward-peaked w ~ (1-x)^4: gamma_1/Gamma = 1.6667, gamma_2/Gamma = 0.7143
beta=0.01: gamma_1/Gamma = 9.967e-01, gamma_2/gamma_1 = 1.0033, gamma_3/gamma_1 = 1.0033
beta=1: gamma_1/Gamma = 7.726e-01, gamma_2/gamma_1 = 1.2339, gamma_3/gamma_1 = 1.2825
beta=16: gamma_1/Gamma = 2.513e-01, gamma_2/gamma_1 = 1.8827, gamma_3/gamma_1 = 2.5514
beta=100: gamma_1/Gamma = 7.323e-02, gamma_2/gamma_1 = 2.2406, gamma_3/gamma_1 = 3.5307
beta=10000: gamma_1/Gamma = 1.642e-03, gamma_2/gamma_1 = 2.6353, gamma_3/gamma_1 = 4.7850
beta=1e+06: gamma_1/Gamma = 2.563e-05, gamma_2/gamma_1 = 2.7659, gamma_3/gamma_1 = 5.2197
OK
```
